**Beside the formula.** $W/V=\tfrac23\mu D^2 f$ is the elastic energy per particle volume of an incompressible, incoherent inclusion in an infinite, isotropic, linearly elastic matrix with shear modulus $\mu$ and Poisson ratio $\nu$. The unstressed particle exceeds its hole by the small volume fraction $D>0$. The shape factor $f$ is 1 for a sphere, $3/4$ for a long needle and $3\pi c/(8(1-\nu)a)$ for a thin oblate spheroid (the disc) of radius $a$ and central half-thickness $c\ll a$.

**Beside "incoherent".** The premise is that the interface relaxes all shear, leaving a uniform pressure $p$ in the particle. The matrix is then a hole under pressure, with $\Delta V/V=sp$.

- Sphere: $u\propto r^{-2}$ has no divergence, so at the wall $p=-2\mu u'=4\mu u/r$. With $\Delta V/V=3u/r$, $s=3/(4\mu)$.
- Needle, in plane strain: $u\propto r^{-1}$ gives $p=2\mu u/r$ and $\Delta V/V=2u/r$, so $s=1/\mu$.
- Disc: Sneddon's opening of a pressurised circular crack, $4(1-\nu)p\sqrt{a^2-r^2}/(\pi\mu)$, integrated over the crack and divided by $\tfrac43\pi a^2c$, gives $s=2(1-\nu)a/(\pi\mu c)$.

All three values of $f$ follow from $f=3/(4\mu s)$.

**Beside "incompressible".** This assumption enters when the hole is made to take up the whole misfit, $D=sp$. A particle of bulk modulus $K_p$ also shrinks, by $p/K_p$, so

$$D=p\left(s+\frac1{K_p}\right).$$

The matrix stores $\tfrac12sp^2$ and the particle $\tfrac12p^2/K_p$, per particle volume. Their sum is $\tfrac12pD$, hence

$$\frac WV=\frac23\mu D^2\,\frac{f}{1+\kappa f},\qquad \kappa=\frac{4\mu}{3K_p}.$$

For small $\kappa f$ this is $\tfrac23\mu D^2f\,(1-\kappa f+\dots)$. The first correction is the relative loss $\kappa f$, which is greatest for the shape with the greatest $f$.

**Beside the coherent sphere.** Setting $f=1$ and $D=3\varepsilon$, with $\varepsilon$ the linear misfit, gives $18K_p\mu\varepsilon^2/(3K_p+4\mu)$. This is the coherent result: an elastically isotropic or cubic sphere with purely dilatational misfit is under uniform pressure anyway, so there is no shear for the interface to relax.

**Beside "Pb in Al".** Room-temperature elastic constants compiled by Blaschke give $K_p=(C_{11}+2C_{12})/3=$ 44.8 GPa for Pb. For Al, the isotropic matrix is given the Voigt shear modulus $\mu=(C_{11}-C_{12}+3C_{44})/5=$ 26.3 GPa and, with $K_m=(C_{11}+2C_{12})/3$, the ratio $\nu=(3K_m-2\mu)/(6K_m+2\mu)=$ 0.345. Then $\kappa=$ 0.783. The disc has an assumed $c/a=$ 0.05.

| Shape | $f$ | First-order loss $\kappa f$ (%) | Full loss $\kappa f/(1+\kappa f)$ (%) |
|---|---|---|---|
| Sphere | 1 | 78.3 | 43.9 |
| Needle | 3/4 | 58.7 | 37.0 |
| Disc | 0.0899 | 7.04 | 6.57 |

In every row the first-order term overstates the loss, by the factor $1+\kappa f$.

**Beside "shape preference".** The derivative of $f/(1+\kappa f)$ with respect to $f$ is $1/(1+\kappa f)^2>0$. The order of the three shapes therefore survives at equal $D$ and volume: disc lowest, needle next, sphere highest. The contrast shrinks: the sphere-to-needle energy ratio falls from $4/3$ to 1.19 for Pb in this model matrix.